\section*{Size intensivity of EOM-CC excitation energies and its failure in CISD}

\section*{The problem}

Two closed-shell fragments $A$ and $B$ do not interact. Does the calculated energy needed to excite $A$ change when $B$ is included in the calculation? For the true energies it does not, and a method that reproduces this behaviour is called size intensive. The question is to be settled for two methods that use the same determinants: equation-of-motion coupled cluster with singles and doubles (EOM-CCSD), and configuration interaction with singles and doubles (CISD).

The Hamiltonian is $H=H_A+H_B$, where $H_X$ contains orbitals of fragment $X$ alone. The orbitals are real, orthonormal Hartree--Fock orbitals localized on the fragments, and the reference determinant is the antisymmetrized product $\Phi_0=\Phi_A\Phi_B$. A determinant $|\mu\rangle=\tau_\mu|\Phi_0\rangle$ is made by an excitation operator $\tau_\mu$. In CCSD the cluster operator $T=\sum_\mu t_\mu\tau_\mu$ runs over single and double excitations, and with $\bar H=e^{-T}He^{T}$ the amplitudes and the energy follow from
\begin{equation}
\langle\mu|\bar H|\Phi_0\rangle=0\quad(\mu\ \text{single or double}),\qquad E_{CC}=\langle\Phi_0|\bar H|\Phi_0\rangle .
\label{cc}
\end{equation}
EOM-CCSD diagonalizes $\bar H$ in the space of $\Phi_0$ and all single and double excitations. Its excitation energies $\omega$ are the eigenvalues minus $E_{CC}$. Energies are in hartree ($E_h$) unless stated otherwise.

\section*{(a) Separation of the ground state}

\textit{Show that the amplitudes of the isolated fragments solve the CCSD equations of the pair, and find $\bar H$ and $E_{CC}$.}

\textbf{Solution.} Let $T_A$ and $T_B$ solve the equations of the isolated fragments, and try $T=T_A+T_B$. Each term of $T_X$ and $H_X$ is a product of an even number of creation and annihilation operators. Moving such a product past one that acts on other orbitals costs an even number of sign changes, so operators of different fragments commute. Hence $e^{T}=e^{T_A}e^{T_B}$, and $e^{T_B}$ passes through $H_A$ and cancels:
\begin{equation}
\bar H=e^{-T_A}H_Ae^{T_A}+e^{-T_B}H_Be^{T_B}=\bar H_A+\bar H_B .
\label{sum}
\end{equation}
For the same reason, matrix elements between products of fragment states factorize without extra signs:
\begin{equation}
\langle\mu_A\mu_B|\bar H_A|\nu_A\nu_B\rangle=\langle\mu_A|\bar H_A|\nu_A\rangle\langle\mu_B|\nu_B\rangle ,
\label{fact}
\end{equation}
and likewise for $\bar H_B$. Here $\mu_X$ may also be the fragment reference $0_X$.

The projections in (\ref{cc}) can now be checked. For a single or double excitation within $A$,
\begin{equation}
\langle\mu_A0_B|\bar H|\Phi_0\rangle=\langle\mu_A|\bar H_A|0_A\rangle+\langle\mu_A|0_A\rangle E_B=0 .
\end{equation}
The first term vanishes by the equations of isolated $A$, the second by orthogonality. The same holds for $B$. For a double made of one single on each fragment,
\begin{equation}
\langle\mu_A\mu_B|\bar H|\Phi_0\rangle=\langle\mu_A|\bar H_A|0_A\rangle\langle\mu_B|0_B\rangle+\langle\mu_A|0_A\rangle\langle\mu_B|\bar H_B|0_B\rangle=0 .
\end{equation}
The remaining determinants have a different electron number or spin projection on each fragment. The Hamiltonian is spin-free, and $T_A$ and $T_B$ are closed-shell solutions, so $\bar H$ conserves both numbers on each fragment and these projections vanish too. The trial $T$ is therefore a solution, with $E_{CC}=E_A+E_B$. The CCSD equations are nonlinear and may have further solutions; this additive one is used below.

\section*{(b) The blocks of $\bar H$}

\textit{Order the excitation space by fragment and evaluate every block of $\bar H$.}

\textbf{Solution.} By the conservation laws just used, charge-transfer determinants and those with changed fragment spin projections decouple from the rest. What remains is $\Phi_0$, the singles and doubles within $A$ (class $A$), those within $B$ (class $B$), and products of one single on each fragment (class $AB$). Equations (\ref{sum}) and (\ref{fact}) give the blocks. Within class $A$,
\begin{equation}
\langle\mu_A|\bar H|\nu_A\rangle=\langle\mu_A|\bar H_A|\nu_A\rangle+\delta_{\mu\nu}E_B .
\end{equation}
Between classes $A$ and $B$,
\begin{equation}
\langle\mu_B|\bar H|\nu_A\rangle=\langle0_A|\bar H_A|\nu_A\rangle\langle\mu_B|0_B\rangle+\langle0_A|\nu_A\rangle\langle\mu_B|\bar H_B|0_B\rangle=0 ,
\end{equation}
because each term contains an overlap of orthogonal states. The block between classes $AB$ and $A$ is
\begin{align}
\langle\mu_A\mu_B|\bar H|\nu_A\rangle
&=\langle\mu_A|\bar H_A|\nu_A\rangle\langle\mu_B|0_B\rangle+\delta_{\mu_A\nu_A}\langle\mu_B|\bar H_B|0_B\rangle\nonumber\\
&=0+\delta_{\mu_A\nu_A}\cdot0=0 .
\label{key}
\end{align}
The last factor vanishes because $\mu_B$ is a single excitation, on which the amplitude equations of $B$ are projected. In general $\bar H_B|0_B\rangle$ also has triple and higher components, but no determinant in the space can detect them.

The transposed blocks need not vanish, since $\bar H$ is not Hermitian:
\begin{equation}
\langle\Phi_0|\bar H|\nu_A\rangle=\langle0_A|\bar H_A|\nu_A\rangle\equiv(v_A)_\nu,\qquad
\langle\mu_A|\bar H|\nu_A\nu_B\rangle=\delta_{\mu_A\nu_A}\langle0_B|\bar H_B|\nu_B\rangle .
\end{equation}
The second defines a block $W_A$; exchanging the fragments defines $v_B$ and $W_B$. The element $\langle\Phi_0|\bar H|\nu_A\nu_B\rangle$ vanishes by orthogonality. In the order $0,A,B,AB$, and with the columns below $\Phi_0$ taken from (a),
\begin{equation}
\bar H-E_{CC}=\begin{pmatrix}0&v_A&v_B&0\\0&M_A&0&W_A\\0&0&M_B&W_B\\0&0&0&M_{AB}\end{pmatrix},
\label{tri}
\end{equation}
where $(M_A)_{\mu\nu}=\langle\mu_A|\bar H_A|\nu_A\rangle-\delta_{\mu\nu}E_A$ contains nothing that refers to $B$.

\section*{(c) Excitation energies of the pair}

\textit{What does (\ref{tri}) imply for the EOM-CCSD spectrum, and which excitations does the conclusion leave out?}

\textbf{Solution.} The determinant of a block-triangular matrix is the product of the determinants of its diagonal blocks:
\begin{equation}
\det(\bar H-E_{CC}-\omega)=(-\omega)\det(M_A-\omega)\det(M_B-\omega)\det(M_{AB}-\omega).
\end{equation}
For isolated $A$ the matrix is $\begin{pmatrix}0&v_A\\0&M_A\end{pmatrix}$, whose excitation energies are the roots of $\det(M_A-\omega)=0$. Each of them is thus an excitation energy of the pair, and the same holds for $B$. This is size intensivity.

The eigenvector shows how this comes about. If $M_Ar_A=\omega r_A$ and $\omega\ne0$, then $(r_0,r_A,0,0)$ with $r_0=v_Ar_A/\omega$ satisfies all four rows of (\ref{tri}). With $R_A$ the corresponding excitation operator, including the constant $r_0$, the excited state is
\begin{equation}
e^{T}R_A|\Phi_0\rangle=\left(e^{T_A}R_A|0_A\rangle\right)\left(e^{T_B}|0_B\rangle\right),
\end{equation}
so $B$ keeps its full CCSD ground state while $A$ is excited.

The argument extends to a cluster operator, projection space and excitation space that all contain every excitation up to rank $n$. In a product $\mu_A\mu_B$ of total rank at most $n$, the factor $\mu_B$ has rank below $n$, so $\langle\mu_B|\bar H_B|0_B\rangle$ in (\ref{key}) still vanishes.

Simultaneous excitation of both fragments is different. With $S$ denoting singles, (\ref{fact}) gives
\begin{equation}
M_{AB}=M_A^{SS}\otimes1+1\otimes M_B^{SS},
\end{equation}
whose eigenvalues are sums of eigenvalues of the two singles blocks. These blocks lack the coupling to doubles, so the sums are in general not sums of EOM-CCSD energies. For charge-transfer states the decoupling in (b) says nothing about their energies, and the theorem does not cover them.

\section*{(d) The same question for CISD}

\textit{Set $T=0$. Find the CISD matrix of the pair and the change in the excitation energy of a triplet state of $A$.}

\textbf{Solution.} Subtract the Hartree--Fock energy of the pair from $H$, and define
\begin{equation}
(h_X)_\mu=\langle\mu_X|H_X|0_X\rangle,\qquad (K_X)_{\mu\nu}=\langle\mu_X|H_X|\nu_X\rangle-\delta_{\mu\nu}E_{HF,X}.
\end{equation}
The evaluation in (b) can be repeated with $H$ in place of $\bar H$. The block (\ref{key}) becomes $\delta_{\mu_A\nu_A}\langle\mu_B|H_B|0_B\rangle$ with $\mu_B$ single, which vanishes by Brillouin's theorem. As $H$ is Hermitian, class $AB$ decouples completely. The column below the reference, however, survives, because $h_X$ contains the doubles:
\begin{equation}
\begin{pmatrix}0&h_A^T&h_B^T\\h_A&K_A&0\\h_B&0&K_B\end{pmatrix}\begin{pmatrix}c_0\\c_A\\c_B\end{pmatrix}=E\begin{pmatrix}c_0\\c_A\\c_B\end{pmatrix}.
\label{ci}
\end{equation}
Let $E_c(AB)$ be the lowest eigenvalue, the CISD correlation energy of the pair, and $E_c(A)$ its counterpart with $B$ removed. If $c_0\ne0$ and $E$ is not an eigenvalue of $K_A$ or $K_B$, the lower rows give $c_X=(E-K_X)^{-1}h_Xc_0$, and the first row becomes
\begin{equation}
E=h_A^T(E-K_A)^{-1}h_A+h_B^T(E-K_B)^{-1}h_B .
\label{sec}
\end{equation}
Both terms contain the common energy $E$, so the correlation energies of the fragments do not simply add.

Now let $r$ be a triplet eigenvector, $K_Ar=\varepsilon r$. The state $H_A|0_A\rangle$ is a singlet, so $h_A^Tr=0$. Then $(0,r,0)$ solves (\ref{ci}) with $E=\varepsilon$, and $(0,r)$ solves the problem of isolated $A$ with the same $\varepsilon$. The excited level does not move, but the ground level does:
\begin{equation}
\omega_{AB}-\omega_A=[\varepsilon-E_c(AB)]-[\varepsilon-E_c(A)]=E_c(A)-E_c(AB).
\label{shift}
\end{equation}

This difference is strictly positive if $h_B\ne0$ and the CISD ground state $(c_0,c_A)$ of $A$ has $c_0\ne0$. To see this, use the normalized vector $(c_0,c_A,0)$ as a trial vector in (\ref{ci}). Its energy expectation value is $E_c(A)$, so $E_c(AB)\le E_c(A)$. Equality would require the trial vector to be an eigenvector, but the third row leaves the residual $h_Bc_0\neq0$.

The error in (\ref{shift}) is the correlation energy that $B$ contributes to the ground state and cannot contribute to the excited one. Correlating $B$ while $A$ is excited requires a double excitation on $B$ on top of an excitation of $A$, hence at least a triple, which CISD omits. EOM-CCSD omits triples from $R$ as well, but there $e^{T_B}$ supplies the correlation of $B$.

\section*{(e) Many spectators, and singlet states}

\textit{How does the CISD error grow for $N$ identical fragments? What happens to a singlet state that mixes with $\Phi_0$ when $N=2$?}

\textbf{Solution.} With $N$ equal terms, (\ref{sec}) becomes $E=Nh^T(E-K)^{-1}h$. This is the equation for one fragment with $h$ replaced by $\sqrt N\,h$, that is, for the matrix
\begin{equation}
\sqrt N\begin{pmatrix}0&h^T\\h&0\end{pmatrix}+\begin{pmatrix}0&0\\0&K\end{pmatrix}.
\label{bord}
\end{equation}
For large $N$ in a fixed basis the second matrix is a perturbation. The first has the lowest eigenvector $(1,-h/|h|)/\sqrt2$ with eigenvalue $-\sqrt N|h|$. The expectation value of the second matrix in this vector gives the next term:
\begin{equation}
E_c(N)=-\sqrt N\,|h|+\frac{h^TKh}{2|h|^2}+O(N^{-1/2}).
\label{asym}
\end{equation}
The true correlation energy is proportional to $N$. By the argument in (d), the triplet excitation energy of one fragment is $\varepsilon-E_c(N)$, which diverges as $\sqrt N|h|$.

For $N=2$ and a singlet, the even combination $c_A=c_B$ obeys (\ref{bord}) with $\sqrt2\,h$. In the odd combination $c_A=-c_B=y$, $c_0=0$, the couplings to the reference cancel, leaving $Ky=\kappa y$. Suppose $\kappa$ is nondegenerate and $h^Ty\ne0$. Could the even problem also have the eigenvalue $\kappa$? Its lower row would read $(K-\kappa)x=-\sqrt2\,h\,c_0$. Multiplication by $y^T$ gives $0=-\sqrt2\,c_0\,h^Ty$, so $c_0=0$ and $x\propto y$, and the first row then demands $h^Ty=0$, a contradiction. Such a singlet level, which should be twofold for two identical, noninteracting fragments, is therefore split in CISD. A triplet level, for which $h^Tr=0$, stays twofold.

\section*{(f) Helium atoms}

\textit{Evaluate the $2\,{}^3S$ and $2\,{}^1S$ excitation energies for one helium atom and for two noninteracting atoms, in a basis of five uncontracted $s$ Gaussians with exponents $30$, $5$, $1.2$, $0.3$ and $0.06$ bohr$^{-2}$.}

\textbf{Solution.} This basis describes radial correlation alone, so the energies are not predictions for real helium. Six decimals are kept because differences within the basis are at issue; a sum or difference of rounded values can be off by one in the last decimal. One atom has two electrons, so both methods equal full CI for it, and any change in the pair is a failure of intensivity.

For one atom $E_c(1)=-0.017138$ and $\omega=0.712729$ for $2\,{}^3S$. The triplet level relative to the Hartree--Fock energy is
\begin{equation}
\varepsilon=0.712729-0.017138=0.695591 .
\end{equation}
CISD gives the pair $E_c(2)=-0.034123$, so the pair excitation energy and its error relative to one atom are
\begin{align}
\omega_{\rm CISD}&=0.695591+0.034123=0.729714,\\
\omega_{\rm CISD}-\omega&=-0.017138+0.034123=0.016985\,E_h=0.462\ \text{eV}.
\end{align}
The error is nearly the whole correlation energy of the spectator. EOM-CCSD gives $0.712729\,E_h=19.394$ eV for one atom and for the pair.

The $2\,{}^1S$ energy is $0.762351$ for one atom and appears twice at this value in the EOM-CCSD spectrum of the pair. CISD gives $0.779161$ (odd) and $0.779502$ (even), a spurious splitting of $0.000341$. The limit found in (c) is also visible: with both atoms in $2\,{}^3S$, EOM-CCSD gives $1.498237$, whereas twice the one-atom energy is $1.425458$.

With more atoms, one of them excited, the CISD triplet energy rises as follows.

\begin{center}
\begin{tabular}{rcc}
$N$ & $E_c(N)/[N E_c(1)]$ & $\omega_{\rm CISD}$ ($E_h$)\\
10 & 96.3\% & 0.861\\
100 & 76.2\% & 2.002\\
1000 & 40.9\% & 7.697
\end{tabular}
\end{center}

The limit (\ref{asym}) is still far away at $N=1000$. With $|h|=0.33974$ and the constant $9.943$, its two leading terms give $-10.744+9.943=-0.80$, against the computed $-7.00$. These terms cancel at $N=(9.943/0.33974)^2\approx857$, and the $\sqrt N$ law requires $N$ far above that.

The similarity transformation alone does not secure intensivity; the proof also uses the amplitude equations of the spectator. With all amplitudes halved, $\langle\Phi_0|\bar H|\Phi_0\rangle$ is no longer an eigenvalue, so $\omega$ is measured from the lowest eigenvalue of $\bar H$. The pair then gives $0.721259$ for $2\,{}^3S$, while one atom still gives $0.712729$, because its space is complete and a similarity transformation leaves its eigenvalues unchanged. The largest element of the spectator block $\langle\mu_B|\bar H|\Phi_0\rangle$, equal by symmetry to that of $A$, is then $0.094$, whereas (\ref{key}) is violated only at the level of $3\times10^{-5}$, too little to matter. The shift of $0.0085$ is about half the CISD error. The triplet of $A$ now carries only $\langle0_B|\bar H_B|0_B\rangle$, with about half the correlation energy of $B$, while the ground level regains nearly all of it by mixing with the doubles of $B$. Halving $T_A$ alone would not shift the levels of $A$: with $T_B$ exact, the columns $0$ and $A$ have no elements in the rows $B$ and $AB$, and their block is the complete matrix of one atom plus $E_B$.

Helium leaves one point of the proof untried, since a two-electron fragment has no triples. The numerical check therefore includes two open extended Hubbard chains with nearest-neighbour hopping $-1$ and nearest-neighbour repulsion $V=0.5$. Chain $A$ has four electrons on four sites with energies $0$, $0.3$, $-0.2$, $0.1$ and on-site repulsion $U=1.5$. Chain $B$ has two electrons on two sites with energies $0$, $0.4$ and $U=2$. The lowest excited state of $A$ is a triplet. In units of the hopping energy, the lowest excitation of the longer chain is $1.0431$ in full CI and $1.0393$ in EOM-CCSD, with or without the neighbour. In CISD it moves from $1.0696$ to $1.1942$. EOM-CCSD is thus approximate here and still size intensive. The triples bear on the proof when the longer chain $A$ is the spectator: the program asserts that $\bar H_A|0_A\rangle$ has components beyond doubles, that the block $\langle\mu_A\mu_B|\bar H|\nu_B\rangle$ nevertheless vanishes, and that the roots of the shorter chain reappear in the pair.

\section*{Values computed for the example and the checks}
\begin{verbatim}
He s exponents (bohr^-2): [30.0, 5.0, 1.2, 0.3, 0.06]
determinants, SD space of He pair: 2025 345
He Hartree-Fock energy (Eh): -2.855320
He CCSD = full CI energy (Eh): -2.872458
He correlation energy (Eh): -0.017138
He pair CCSD correlation energy (Eh): -0.034275
He pair CISD correlation energy (Eh): -0.034123
2 3S, one atom, both methods (Eh): 0.712729
2 3S, one atom, both methods (eV): 19.3943
2 3S, pair, EOM-CCSD (Eh): 0.712729
2 3S, pair, CISD (Eh): 0.729714
2 3S, pair, CISD (eV): 19.8565
2 3S, CISD error in pair (Eh): 0.016985
2 3S, CISD error in pair (eV): 0.4622
2 1S, one atom, both methods (Eh): 0.762351
2 1S, pair, EOM-CCSD, twofold (Eh): 0.762351
2 1S, pair, CISD odd combination (Eh): 0.779161
2 1S, pair, CISD even combination (Eh): 0.779502
2 1S, pair, CISD spurious splitting (Eh): 0.000341
both atoms 2 3S, pair EOM-CCSD (Eh): 1.498237
twice the one-atom 2 3S energy (Eh): 1.425458
amplitude scale | pair 2 3S | max <A|Hbar|0> | max <AB|Hbar|A> (Eh)
  0.0 | 0.729714 | 1.87e-01 | 3.51e-15
  0.5 | 0.721259 | 9.36e-02 | 2.85e-05
  1.0 | 0.712729 | 8.39e-11 | 7.69e-11
N atoms | CISD E_c (Eh) | share of N E_c(1) (%) | CISD 2 3S (Eh)
  1 | -0.017138 | 100.00 | 0.712729
  2 | -0.034123 | 99.56 | 0.729714
  10 | -0.165038 | 96.30 | 0.860629
  100 | -1.306610 | 76.24 | 2.002201
  1000 | -7.001127 | 40.85 | 7.696719
coupling norm |h| (Eh): 0.339740
large-N constant h.K.h/(2|h|^2) (Eh): 9.943357
Chain A: sites 0, 0.3, -0.2, 0.1; U=1.5, V=0.5; 4 electrons
Chain B: sites 0, 0.4; U=2, V=0.5; 2 electrons (unit: hopping)
A lowest excitation, full CI (hopping): 1.043103
A lowest excitation, EOM-CCSD alone (hopping): 1.039307
A lowest excitation, EOM-CCSD with B (hopping): 1.039307
A lowest excitation, CISD alone (hopping): 1.069576
A lowest excitation, CISD with B (hopping): 1.194219
norm of Hbar_A|0> beyond doubles (hopping): 0.034692
\end{verbatim}
